# Band bending at the back of a thin depleted silicon film: test program

```python
"""Back-surface band bending of a fully depleted silicon film.

Result under test:  U(d) = U0 - 2 pi e^2 N d^2 / kappa   for d < W,
                    W = sqrt(kappa U0 / (2 pi e^2 N)).
U(x): conduction-edge energy relative to neutral silicon of equal doping (eV)
U0: its value at the contact x = 0;  d: film thickness (nm), U'(d) = 0
N: donor density (nm^-3);  kappa: relative permittivity
e^2: Gaussian squared charge (eV nm);  g = 4 pi e^2 N / kappa (eV/nm^2)
The full Poisson equation with electrons and holes is solved numerically
and compared with the depletion formula; neglected effects are then sized.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

e2 = c.e / (4 * np.pi * c.epsilon_0) * 1e9            # eV nm
hbar2_over_m = c.hbar**2 / c.m_e / c.e * 1e18         # eV nm^2
k_B = c.k / c.e                                       # eV/K
PER_CM3 = 1e-21                                       # cm^-3 to nm^-3

# Example inputs; silicon parameters are rough typical values
d, U0, T = 50.0, 0.6, 300.0
N = 1e17 * PER_CM3
kappa, kappa_ox, gap = 11.7, 3.9, 1.12
Nc300, Nv300 = 2.8e19 * PER_CM3, 2.6e19 * PER_CM3
mass_light, mass_heavy = 0.19, 0.92
kT = k_B * T
g = 4 * np.pi * e2 * N / kappa


def hole_ratio(temp):
    """Neutral-region hole density divided by N."""
    ni_squared = Nc300 * Nv300 * (temp / 300)**3 * np.exp(-gap / (k_B * temp))
    return ni_squared / N**2


def solve_film(thickness, contact, temp=300.0, back_slope=0.0, n=1000):
    """Newton solution of the full Poisson equation; returns x and U."""
    h = thickness / n
    x = np.linspace(0, thickness, n + 1)
    thermal, r = k_B * temp, hole_ratio(temp)
    u = np.full(n, contact)
    for _ in range(300):
        left = np.concatenate(([contact], u[:-1]))
        right = np.concatenate((u[1:], [u[-2] + 2 * h * back_slope]))
        electrons, holes = np.exp(-u / thermal), r * np.exp(u / thermal)
        residual = left - 2 * u + right - h**2 * g * (1 - electrons + holes)
        bands = np.zeros((3, n))
        bands[0, 1:] = 1
        bands[1] = -2 - h**2 * g * (electrons + holes) / thermal
        bands[2, :-1] = 1
        bands[2, -2] = 2
        new = np.clip(u - solve_banded((1, 1), bands, residual),
                      -thermal, contact)
        change = np.max(np.abs(new - u))
        u = new
        if change < 1e-9:
            return x, np.concatenate(([contact], u))
    raise RuntimeError("Newton iteration did not converge")


# Depletion formula against the full equation
drop = 2 * np.pi * e2 * N * d**2 / kappa
U_back = U0 - drop
W = np.sqrt(kappa * U0 / (2 * np.pi * e2 * N))
x, U_num = solve_film(d, U0)


def parabola(pos):
    return U_back + g * (d - pos)**2 / 2


assert d < W
assert np.max(np.abs(U_num - parabola(x))) < 1e-5
assert abs(U_num[-1] - 0.41) < 0.005

# First carrier correction from the twice-integrated Poisson equation
r300 = hole_ratio(T)
first_shift = -g * quad(lambda s: s * (r300 * np.exp(parabola(s) / kT)
                                      - np.exp(-parabola(s) / kT)),
                        0, d, epsabs=1e-14, epsrel=1e-9)[0]
numeric_shift = U_num[-1] - U_back
assert abs(numeric_shift / first_shift - 1) < 0.02   # grid and rounding

# Thickness limit
thicknesses = [25.0, 50.0, 75.0, W, 100.0, 150.0]
table = [(t, U0 - g * t**2 / 2, solve_film(t, U0)[1][-1])
         for t in thicknesses]
for t, formula, numeric in table[:3]:
    assert abs(formula - numeric) < 1e-3
assert 0.5 * kT < table[3][2] < 3 * kT
assert table[5][1] < 0 and abs(table[5][2]) < 0.1 * kT

# Positive sheet charge at the back
sheet = 1e11 * 1e-14                                  # nm^-2
sheet_shift = 4 * np.pi * e2 * sheet * d / kappa
sheet_num = solve_film(d, U0, back_slope=-sheet_shift / d)[1][-1]
assert abs(sheet_num - (U_back - sheet_shift)) < 1e-4

# Buried oxide above a substrate held at U = 0
t_ox = 145.0
U_oxide = U_back / (1 + kappa_ox * d / (kappa * t_ox))
oxide_slope = -kappa_ox * U_oxide / (kappa * t_ox)
oxide_num = solve_film(d, U0, back_slope=oxide_slope)[1][-1]
assert abs(oxide_num - U_oxide) < 1e-4

# Random donors: lateral Fourier integral, then real-space image charges
J = quad(lambda s: (np.tanh(s) / (2 * s) - 0.5 / np.cosh(s)**2) / s,
         0, 20)[0] + 1 / 40                          # analytic tail beyond 20
rms = np.sqrt(g**2 * d * J / (2 * np.pi * N))
nodes_z, weights_z = np.polynomial.legendre.leggauss(40)
nodes_v, weights_v = np.polynomial.legendre.leggauss(80)
image = np.arange(-200, 201)
sign = np.where(image % 2 == 0, 1.0, -1.0)
sign[[0, -1]] *= 0.5                                 # averages partial sums
space_integral = 0.0
for node, weight in zip((nodes_z + 1) / 2, weights_z / 2):
    z = node**2
    v_max = np.arcsinh(8 / z)
    v = (nodes_v + 1) * v_max / 2
    rho = z * np.sinh(v)
    response = 2 * np.sum(sign / np.sqrt(rho[:, None]**2
                                        + (z + 2 * image)**2), axis=1)
    ring = 2 * np.pi * rho * z * np.cosh(v) * response**2
    space_integral += weight * 2 * node * np.sum(weights_v * ring) * v_max / 2
rms_images = np.sqrt(N * (e2 / kappa)**2 * d * space_integral)
assert abs(rms_images / rms - 1) < 2e-3

# Operation at 400 K with the contact barrier held fixed
T_hot = 400.0
edge_cold = kT * np.log(Nc300 / N)
edge_hot = k_B * T_hot * np.log(Nc300 * (T_hot / 300)**1.5 / N)
barrier = U0 + edge_cold
U0_hot = barrier - edge_hot
hot_num = solve_film(d, U0_hot, temp=T_hot)[1][-1]
assert abs(hot_num - (U0_hot - drop)) < 1e-3

# Image lowering
force = g * d                                         # eV/nm
lowering = np.sqrt(e2 * force / kappa)
top = minimize_scalar(lambda s: -(parabola(s) - e2 / (4 * kappa * s)),
                      bounds=(0.2, 20), method="bounded")
assert abs((U0 + top.fun) / lowering - 1) < 0.05      # curvature of parabola

# Tunnelling exponent one kT below the top of the bare parabola;
# with image lowering included, this energy lies above the barrier top
turning = d - np.sqrt(2 * (U0 - kT - U_back) / g)
exponents = []
for mass in (mass_light, mass_heavy):
    wave = np.sqrt(2 * mass / hbar2_over_m)
    exponent = 2 * wave * quad(
        lambda s: np.sqrt(max(parabola(s) - U0 + kT, 0)), 0, turning)[0]
    triangle = 4 / 3 * wave * kT**1.5 / force
    assert abs(exponent / triangle - 1) < 0.05        # curvature of parabola
    exponents.append(exponent)

assert drop < gap                                     # no impact ionization

print(f"film thickness d = {d:.0f} nm")
print(f"donor density N = {N / PER_CM3:.1e} cm^-3")
print(f"contact bending U0 = {U0:.2f} eV")
print(f"relative permittivity: Si {kappa:.1f}, oxide {kappa_ox:.1f}")
print(f"silicon gap (rough) = {gap:.2f} eV")
print(f"band densities Nc, Nv (rough) = {Nc300 / PER_CM3:.1e},"
      f" {Nv300 / PER_CM3:.1e} cm^-3")
print(f"e^2 = {e2:.5f} eV nm")
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"curvature g = {g:.4e} eV/nm^2")
print(f"depletion width W = {W:.2f} nm")
print(f"drop across film = {drop:.4f} eV")
print(f"back bending, formula = {U_back:.4f} eV")
print(f"back bending, full equation = {U_num[-1]:.4f} eV")
print(f"carrier shift, full equation = {numeric_shift * 1e6:.3f} micro-eV")
print(f"carrier shift, first order = {first_shift * 1e6:.3f} micro-eV")
print(f"electrons at back = {N / PER_CM3 * np.exp(-U_back / kT):.2e} cm^-3")
print(f"holes at contact = {N / PER_CM3 * r300 * np.exp(U0 / kT):.2e} cm^-3")
print(f"peak field = {force * 10:.4f} MV/cm")
print("thickness (nm), parabola (eV), full equation (eV):")
for t, formula, numeric in table:
    print(f"  {t:6.1f}  {formula:8.4f}  {numeric:8.4f}")
print(f"back sheet charge = {sheet * 1e14:.1e} cm^-2")
print(f"  lowers back bending by {sheet_shift:.4f} eV")
print(f"  back bending, full equation = {sheet_num:.4f} eV")
print(f"buried oxide thickness = {t_ox:.0f} nm")
print(f"  back bending with substrate at U=0: {oxide_num:.4f} eV")
print(f"mean donor spacing N^(-1/3) = {N**(-1 / 3):.1f} nm")
print(f"random-donor integral J = {J:.4f}")
print(f"random-donor rms at back = {rms * 1e3:.1f} meV")
print(f"  from image charges = {rms_images * 1e3:.1f} meV")
for t in (d - 5, d + 5):
    print(f"back bending for d = {t:.0f} nm: {U0 - g * t**2 / 2:.4f} eV")
print(f"neutral band edge above Fermi level, 300 K = {edge_cold:.4f} eV")
print(f"neutral band edge above Fermi level, 400 K = {edge_hot:.4f} eV")
print(f"contact barrier = {barrier:.4f} eV")
print(f"contact bending at 400 K = {U0_hot:.4f} eV")
print(f"back bending at 400 K, full equation = {hot_num:.4f} eV")
print(f"degeneracy ratio N/Nc = {N / Nc300:.4f}")
print(f"image lowering, formula = {lowering * 1e3:.1f} meV")
print(f"image lowering, direct maximum = {(U0 + top.fun) * 1e3:.1f} meV")
print(f"tunnel path one kT below bare-parabola top = {turning:.2f} nm")
print(f"bare-parabola exponent, mass {mass_light:.2f} m = {exponents[0]:.2f}")
print(f"bare-parabola exponent, mass {mass_heavy:.2f} m = {exponents[1]:.2f}")
print("checks complete")
```

Running it gives:

```
film thickness d = 50 nm
donor density N = 1.0e+17 cm^-3
contact bending U0 = 0.60 eV
relative permittivity: Si 11.7, oxide 3.9
silicon gap (rough) = 1.12 eV
band densities Nc, Nv (rough) = 2.8e+19, 2.6e+19 cm^-3
e^2 = 1.43996 eV nm
temperature = 300 K, kT = 0.02585 eV
curvature g = 1.5466e-04 eV/nm^2
depletion width W = 88.09 nm
drop across film = 0.1933 eV
back bending, formula = 0.4067 eV
back bending, full equation = 0.4067 eV
carrier shift, full equation = -0.297 micro-eV
carrier shift, first order = -0.297 micro-eV
electrons at back = 1.47e+10 cm^-3
holes at contact = 1.34e+13 cm^-3
peak field = 0.0773 MV/cm
thickness (nm), parabola (eV), full equation (eV):
    25.0    0.5517    0.5517
    50.0    0.4067    0.4067
    75.0    0.1650    0.1653
    88.1    0.0000    0.0418
   100.0   -0.1733    0.0131
   150.0   -1.1399    0.0002
back sheet charge = 1.0e+11 cm^-2
  lowers back bending by 0.0773 eV
  back bending, full equation = 0.3293 eV
buried oxide thickness = 145 nm
  back bending with substrate at U=0: 0.3648 eV
mean donor spacing N^(-1/3) = 21.5 nm
random-donor integral J = 0.5000
random-donor rms at back = 30.9 meV
  from image charges = 30.8 meV
back bending for d = 45 nm: 0.4434 eV
back bending for d = 55 nm: 0.3661 eV
neutral band edge above Fermi level, 300 K = 0.1457 eV
neutral band edge above Fermi level, 400 K = 0.2091 eV
contact barrier = 0.7457 eV
contact bending at 400 K = 0.5366 eV
back bending at 400 K, full equation = 0.3432 eV
degeneracy ratio N/Nc = 0.0036
image lowering, formula = 30.9 meV
image lowering, direct maximum = 30.5 meV
tunnel path one kT below bare-parabola top = 3.46 nm
bare-parabola exponent, mass 0.19 m = 1.65
bare-parabola exponent, mass 0.92 m = 3.62
checks complete
```
